# QR Separation of PEPS Tensors Before a Two-Site Gate: a program that tests the result

```python
"""
Result under test: before a two-site gate on a square-lattice PEPS, a thin QR
of each site tensor (three outer bonds | physical index and updated bond)
leaves a reduced tensor R with legs (k, d, D), k = min(D^3, d D).  The gate and
the truncation can be done on R alone; the truncation is then still optimal if
the environment metric is a product of one factor for each site.

Symbols: d physical dimension, D bond dimension, k new leg of R,
theta gated pair, lam bond weights, J exchange coupling, tau imaginary time.
Site tensors have axes (physical, left, up, right, down).
Model: H = J * sum over nearest neighbours of S_i . S_j, spin 1/2, hbar = 1.
"""
import time
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
OPPOSITE = {1: 3, 3: 1, 2: 4, 4: 2}


def to_three_legs(T, axis):
    """Return T as (outer bonds, physical, updated bond) and the outer shape."""
    M = np.moveaxis(T, (0, axis), (3, 4))
    return M.reshape(-1, M.shape[3], M.shape[4]), M.shape[:3]


def to_site(X, outer, axis):
    return np.moveaxis(X.reshape(*outer, *X.shape[1:]), (3, 4), (0, axis))


def peel(X):
    """Thin QR: isometry Q and reduced tensor R."""
    n, d, m = X.shape
    Q, R = np.linalg.qr(X.reshape(n, d * m))
    return Q, R.reshape(-1, d, m)


def gated(XA, XB, gate):
    pair = np.tensordot(XA, XB, (2, 2))
    out = np.tensordot(pair, gate, ((1, 3), (2, 3)))
    return out.transpose(0, 2, 1, 3)


def split(theta, chi):
    k, d, l, e = theta.shape
    U, s, Vt = np.linalg.svd(theta.reshape(k * d, l * e), full_matrices=False)
    chi = min(chi, len(s))
    return U[:, :chi].reshape(k, d, chi), s, Vt[:chi].T.reshape(l, e, chi)


def join(XA, s, XB):
    return np.tensordot(XA * s[:XA.shape[2]], XB, (2, 2))


def restore(Q, X):
    return np.tensordot(Q, X, (1, 0))


def rel(x, y):
    return np.linalg.norm(x - y) / np.linalg.norm(y)


# ---------- sizes and generic rank, read off actual arrays ----------
print("Tensor sizes for d = 2: D, full entries, reduced entries, leg k")
for D in (2, 3, 4, 6):
    T = rng.normal(size=(2, D, D, D, D))
    X, _ = to_three_legs(T, 3)
    Q, R = peel(X)
    assert np.linalg.matrix_rank(X.reshape(D**3, 2 * D)) == 2 * D
    assert R.size == 4 * D**2 and T.size == 2 * D**4
    print(f"  {D}  {T.size}  {R.size}  {R.shape[0]}")
X, _ = to_three_legs(rng.normal(size=(5, 2, 2, 2, 2)), 3)
R = peel(X)[1]
assert R.size == X.size and R.shape[0] == 8
print(f"No saving case d = 5, D = 2: full {X.size}, reduced {R.size}")

# ---------- gate and environment cost on a 2x2 torus state vector ----------
A, B, C, E = (rng.normal(size=(2,) * 5) for _ in range(4))
gate = rng.normal(size=(2, 2, 2, 2))


def torus_state(A, B):
    return np.einsum('sbgaf,taibh,pefcg,qchei->stpq', A, B, C, E,
                     optimize=True)


target = np.einsum('STst,stpq->STpq', gate, torus_state(A, B))
XA, outA = to_three_legs(A, 3)
XB, outB = to_three_legs(B, 1)
QA, RA = peel(XA)
QB, RB = peel(XB)
theta = gated(RA, RB, gate)
YA, s, YB = split(theta, 99)
newA = to_site(restore(QA, YA * s), outA, 3)
newB = to_site(restore(QB, YB), outB, 1)
gate_error = rel(torus_state(newA, newB), target)
assert gate_error < 1e-11
print(f"Torus state, reduced gate vs dense gate, rel. error: {gate_error:.1e}")

trialA, trialB = rng.normal(size=(4, 2, 2)), rng.normal(size=(4, 2, 2))
trial = torus_state(to_site(restore(QA, trialA), outA, 3),
                    to_site(restore(QB, trialB), outB, 1))
dense_cost = np.sum((trial - target)**2)
env = np.einsum('pefcg,qchei,bB->bgfiBhpq', C, E, np.eye(2), optimize=True)
env = np.einsum('xyp,xk,yl->klp', env.reshape(8, 8, 4), QA, QB, optimize=True)
N_red = np.einsum('klp,mnp->klmn', env, env)
delta = np.tensordot(trialA, trialB, (2, 2)) - theta
red_cost = np.einsum('kSlT,klmn,mSnT->', delta, N_red, delta, optimize=True)
assert abs(red_cost / dense_cost - 1) < 1e-10
print(f"Environment cost, reduced / dense: {red_cost / dense_cost:.10f}")

# ---------- optimal truncation in a product metric (d = 2, D = 3) ----------
D = 3
XA, XB = rng.normal(size=(27, 2, D)), rng.normal(size=(27, 2, D))
WA = np.eye(27) + 0.2 * rng.normal(size=(27, 27))
WB = np.eye(27) + 0.2 * rng.normal(size=(27, 27))
ZA, ZB = restore(WA, XA), restore(WB, XB)
full = gated(ZA, ZB, gate)
FA, s_full, FB = split(full, D)
QA, RA = peel(ZA)
QB, RB = peel(ZB)
YA, s_red, YB = split(gated(RA, RB, gate), D)
n = len(s_red)
assert rel(s_red, s_full[:n]) < 1e-11
assert s_full[n:].max() < 1e-11 * s_full[0]
best = join(FA, s_full, FB)
assert rel(join(restore(QA, YA), s_red, restore(QB, YB)), best) < 1e-9
# The unrestricted optimum must lie in the span of the original tensor.
Q0 = peel(XA)[0]
opt = np.linalg.solve(WA, FA.reshape(27, -1))
outside = np.linalg.norm(opt - Q0 @ (Q0.T @ opt)) / np.linalg.norm(opt)
assert outside < 1e-9
plain = join(*split(gated(XA, XB, gate), D))
plain = np.einsum('ak,bl,kSlT->aSbT', WA, WB, plain, optimize=True)
err_best, err_plain = rel(best, full), rel(plain, full)
assert err_plain > err_best * 1.001
print(f"Product metric: part of optimum outside span: {outside:.1e}")
print(f"  truncation error, metric absorbed: {err_best:.4f}")
print(f"  truncation error, metric ignored:  {err_plain:.4f}")

# ---------- correlated metric: the restriction can cost accuracy ----------
e = np.eye(3)
wanted = np.kron(e[0], e[0]) + np.kron(e[1], e[1])
v = wanted - np.kron(e[2], e[2])
N = np.eye(9) - 0.99 * np.outer(v, v) / (v @ v)
assert np.linalg.eigvalsh(N).min() > 0


def product_cost(x, y):
    """Metric error of the best multiple of the product x y."""
    u = np.kron(x, y)
    return wanted @ N @ wanted - (u @ N @ wanted)**2 / (u @ N @ u)


angles = np.linspace(0, np.pi, 91)
rays = [np.cos(a) * e[0] + np.sin(a) * e[1] for a in angles]
inside_cost = min(product_cost(x, y) for x in rays for y in rays)
outside_cost = product_cost(e[2], e[2])
assert outside_cost < 0.2 * inside_cost
print(f"Correlated metric: best cost inside span {inside_cost:.4f}, "
      f"a pair outside {outside_cost:.4f}")

# ---------- work of the two routes at d = 2, D = 6 ----------
D = 6
XA, XB = rng.normal(size=(D**3, 2, D)), rng.normal(size=(D**3, 2, D))


def direct_route():
    return split(gated(XA, XB, gate), D)


def reduced_route():
    QA, RA = peel(XA)
    QB, RB = peel(XB)
    YA, s, YB = split(gated(RA, RB, gate), D)
    return restore(QA, YA), s, restore(QB, YB)


def best_time(route, repeats):
    times = []
    for _ in range(repeats):
        start = time.perf_counter()
        route()
        times.append(time.perf_counter() - start)
    return min(times)


t_direct, t_reduced = best_time(direct_route, 3), best_time(reduced_route, 20)
assert t_direct > 5 * t_reduced
count_direct = (2 * D**3)**3
count_reduced = 4 * D**3 * (2 * D)**2 + (4 * D)**3
print(f"D = 6 nominal counts: direct {count_direct}, reduced {count_reduced}")
print(f"D = 6 measured time ratio direct/reduced: {t_direct / t_reduced:.0f}")

# ---------- worked example: Heisenberg model by simple update ----------
J = 0.1                                   # eV
taus = (1.0, 0.3, 0.1)                    # 1/eV
steps = 200
Sx = np.array([[0, 0.5], [0.5, 0]])
iSy = np.array([[0, 0.5], [-0.5, 0]])     # i times S_y, a real matrix
Sz = np.diag([0.5, -0.5])
SPIN_TERMS = ((Sx, 1), (iSy, -1), (Sz, 1))
h = J * sum(sign * np.kron(S, S) for S, sign in SPIN_TERMS)


def scale(T, weights, power=1):
    for axis, w in weights.items():
        shape = [1] * 5
        shape[axis] = -1
        T = T * (w**power).reshape(shape)
    return T


def outer_weights(lam, a):
    wA = {x: lam[x] for x in lam if x != a}
    wB = {OPPOSITE[x]: lam[x] for x in lam if x != a}
    return wA, wB


def weighted_pair(A, B, lam, a):
    wA, wB = outer_weights(lam, a)
    XA, outA = to_three_legs(scale(A, {**wA, a: lam[a]}), a)
    XB, outB = to_three_legs(scale(B, wB), OPPOSITE[a])
    return XA, outA, XB, outB


def update_bond(A, B, lam, a, gate, D):
    wA, wB = outer_weights(lam, a)
    XA, outA, XB, outB = weighted_pair(A, B, lam, a)
    QA, RA = peel(XA)
    QB, RB = peel(XB)
    YA, s, YB = split(gated(RA, RB, gate), D)
    A = scale(to_site(restore(QA, YA), outA, a), wA, -1)
    B = scale(to_site(restore(QB, YB), outB, OPPOSITE[a]), wB, -1)
    s = s[:YA.shape[2]]
    return A, B, {**lam, a: s / np.linalg.norm(s)}


def weight_energy(A, B, lam):
    """Energy per site with bond weights as the environment (no loops)."""
    total = 0.0
    for a in lam:
        XA, _, XB, _ = weighted_pair(A, B, lam, a)
        pair = np.tensordot(peel(XA)[1], peel(XB)[1], (2, 2))
        acted = np.einsum('STst,kslt->kSlT', h.reshape(2, 2, 2, 2), pair)
        total += np.sum(pair * acted) / np.sum(pair**2)
    return total / 2


def simple_update(D):
    A = 0.1 * rng.normal(size=(2, D, D, D, D))
    B = 0.1 * rng.normal(size=(2, D, D, D, D))
    A[0, 0, 0, 0, 0] += 1
    B[1, 0, 0, 0, 0] += 1
    lam = {a: np.ones(D) for a in (1, 2, 3, 4)}
    history = []
    for tau in taus:
        step_gate = expm(-tau * h).reshape(2, 2, 2, 2)
        for _ in range(steps):
            for a in (1, 2, 3, 4):
                A, B, lam = update_bond(A, B, lam, a, step_gate, D)
        history.append(weight_energy(A, B, lam))
    return A, B, lam, history


def ground_energy(n, bonds, n_up):
    """Lowest energy in units of J at fixed number of up spins."""
    states = np.array([x for x in range(2**n) if x.bit_count() == n_up])
    where = np.zeros(2**n, dtype=int)
    where[states] = np.arange(len(states))
    diagonal, rows, cols = np.zeros(len(states)), [], []
    for i, j in bonds:
        differ = ((states >> i) ^ (states >> j)) & 1
        diagonal += 0.25 - 0.5 * differ
        source = np.nonzero(differ)[0]
        cols.append(source)
        rows.append(where[states[source] ^ ((1 << i) | (1 << j))])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    H = coo_matrix((np.full(len(rows), 0.5), (rows, cols)),
                   shape=(len(states),) * 2).tocsr() + diags(diagonal)
    start = rng.normal(size=len(states))
    return eigsh(H, k=1, which='SA', v0=start, return_eigenvectors=False)[0]


print(f"Example: J = {J} eV, tau = {taus} 1/eV, {steps} sweeps each")
runs = {D: simple_update(D) for D in (1, 2, 3, 4)}
star_bound = J * ground_energy(5, [(0, j) for j in range(1, 5)], 2) / 2
neel = -J / 2
assert abs(runs[1][3][-1] - neel) < 1e-6 * J
for D, run in runs.items():
    energy = run[3][-1]
    assert energy > star_bound
    assert D == 1 or energy < neel
    print(f"  D = {D}: weight-environment energy {energy:.6f} eV per site")
hartree = physical_constants['Hartree energy in eV'][0]
print(f"  D = 4 energy in hartree per site: {runs[4][3][-1] / hartree:.7f}")
print("  D = 4 energy after each tau (eV per site): "
      + ", ".join(f"{x:.6f}" for x in runs[4][3]))
print(f"  Five-site star lower bound: {star_bound:.6f} eV per site")

# One further gate on the D = 4 state, worked by both routes.
A, B, lam, _ = runs[4]
gate = expm(-taus[0] * h).reshape(2, 2, 2, 2)
XA, _, XB, _ = weighted_pair(A, B, lam, 3)
large = gated(XA, XB, gate)
small = gated(peel(XA)[1], peel(XB)[1], gate)
s_large, s_small = split(large, 4)[1], split(small, 4)[1]
n = len(s_small)
difference = np.abs(s_large[:n] - s_small).max() / s_small[0]
assert difference < 1e-11 and s_large[n:].max() < 1e-11 * s_large[0]
lost_large = np.sum(s_large[4:]**2) / np.sum(s_large**2)
lost_small = np.sum(s_small[4:]**2) / np.sum(s_small**2)
assert abs(lost_large - lost_small) < 1e-12
print(f"One gate at D = 4, tau = {taus[0]} 1/eV:")
print(f"  SVD matrix side: direct {len(s_large)}, reduced {n}")
print("  leading normalized singular values: " + ", ".join(
    f"{x:.6f}" for x in s_small[:6] / np.linalg.norm(s_small)))
print(f"  discarded weight: direct {lost_large:.6e}, reduced {lost_small:.6e}")
print(f"  largest relative singular-value difference: {difference:.1e}")

# ---------- D = 2 tensors contracted exactly on a 4x4 torus ----------
A, B, lam, history = runs[2]
A = scale(A, lam, 0.5)
B = scale(B, {OPPOSITE[a]: w for a, w in lam.items()}, 0.5)


def layer(T, operator):
    both = np.einsum('sabcd,st,tABCD->aAbBcCdD', T, operator, T, optimize=True)
    return both.reshape(4, 4, 4, 4)


def row(*sites):
    out = np.einsum('aubx,bvcy,cwdz,dtas->uvwtxyzs', *sites, optimize=True)
    return out.reshape(256, 256)


a0, b0 = layer(A, np.eye(2)), layer(B, np.eye(2))
row1, row2 = row(a0, b0, a0, b0), row(b0, a0, b0, a0)
two_rows = row1 @ row2
norm = np.trace(two_rows @ two_rows)
torus_energy = 0.0
for S, sign in SPIN_TERMS:
    aS, bS = layer(A, S), layer(B, S)
    across = row(aS, bS, a0, b0) + row(a0, bS, aS, b0)
    down = (row(aS, b0, a0, b0) @ row(bS, a0, b0, a0)
            + row(a0, bS, a0, b0) @ row(b0, aS, b0, a0))
    value = np.trace((across @ row2 + down) @ two_rows)
    torus_energy += J * sign * value / norm / 2
bonds = [(x + 4 * y, (x + 1) % 4 + 4 * y) for x in range(4) for y in range(4)]
bonds += [(x + 4 * y, x + 4 * ((y + 1) % 4)) for x in range(4) for y in range(4)]
torus_ground = J * ground_energy(16, bonds, 8) / 16
assert torus_ground < torus_energy < neel
print("4x4 torus, energies in eV per site:")
print(f"  D = 2 tensors, exact contraction: {torus_energy:.6f}")
print(f"  same tensors, weight environment: {history[-1]:.6f}")
print(f"  difference (loops, finite size, non-orthonormal branches): {torus_energy - history[-1]:.6f}")
print(f"  ground state by diagonalization:  {torus_ground:.6f}")

print("done: every assertion held")
```

Output:

```
Tensor sizes for d = 2: D, full entries, reduced entries, leg k
  2  32  16  4
  3  162  36  6
  4  512  64  8
  6  2592  144  12
No saving case d = 5, D = 2: full 80, reduced 80
Torus state, reduced gate vs dense gate, rel. error: 5.6e-16
Environment cost, reduced / dense: 1.0000000000
Product metric: part of optimum outside span: 3.5e-15
  truncation error, metric absorbed: 0.4970
  truncation error, metric ignored:  0.5210
Correlated metric: best cost inside span 0.5075, a pair outside 0.0299
D = 6 nominal counts: direct 80621568, reduced 138240
D = 6 measured time ratio direct/reduced: 109
Example: J = 0.1 eV, tau = (1.0, 0.3, 0.1) 1/eV, 200 sweeps each
  D = 1: weight-environment energy -0.050000 eV per site
  D = 2: weight-environment energy -0.064840 eV per site
  D = 3: weight-environment energy -0.065001 eV per site
  D = 4: weight-environment energy -0.065087 eV per site
  D = 4 energy in hartree per site: -0.0023919
  D = 4 energy after each tau (eV per site): -0.063199, -0.064670, -0.065087
  Five-site star lower bound: -0.075000 eV per site
One gate at D = 4, tau = 1.0 1/eV:
  SVD matrix side: direct 128, reduced 16
  leading normalized singular values: 0.979615, 0.199152, 0.021631, 0.015026, 0.000490, 0.000100
  discarded weight: direct 2.584425e-07, reduced 2.584425e-07
  largest relative singular-value difference: 1.1e-15
4x4 torus, energies in eV per site:
  D = 2 tensors, exact contraction: -0.066530
  same tensors, weight environment: -0.064840
  difference (loops, finite size, non-orthonormal branches): -0.001690
  ground state by diagonalization:  -0.070178
done: every assertion held
```
